# The virtual-interface approximation in ellipsometry of a growing film

## First half: from Maxwell's equations to the permittivity now being deposited

An ellipsometer watches a film grow on a stack of layers that is imperfectly known. Light of vacuum wavelength \(\lambda\) arrives from an ambient of permittivity 1 at the angle \(\phi\). The instrument measures \(\rho=r_p/r_s\), the ratio of the complex reflection coefficients for the two polarizations. We want the permittivity \(\varepsilon\) of the material now being deposited, without a model of what lies beneath it.

All media are isotropic, nonmagnetic and stratified in planes. The buried layers do not change while the film grows. Fields vary as \(\exp(iksx-i\omega t)\), with \(k=2\pi/\lambda\), \(s=\sin\phi\) and \(c=\cos\phi\), so absorption means \(\operatorname{Im}\varepsilon>0\). The \(z\) axis points out of the film, the surface lies at \(z=d\), and the incident light travels towards \(-z\). A prime on a field means \(d/dz\). We write \(q^2=\varepsilon-s^2\) with \(\operatorname{Re}q>0\), and take \(0<\phi<90^\circ\).

### (a) How does the buried structure act on the surface?

*Find one quantity per polarization that carries the whole influence of the buried stack, and find how it changes as the film grows.*

**Solution.** For s polarization the electric field is \(E_y\). Maxwell's equations give \(H_x=-E_y'/(i\omega\mu_0)\) and \(H_z=ksE_y/(\omega\mu_0)\). Put into \(\partial_zH_x-\partial_xH_z=-i\omega\varepsilon_0\varepsilon E_y\), these yield

\[
E_y''=-k^2(\varepsilon-s^2)E_y .
\]

For p polarization the magnetic field is \(H=H_y\), with \(E_x=H'/(i\omega\varepsilon_0\varepsilon)\) and \(E_z=-ksH/(\omega\varepsilon_0\varepsilon)\). Then \(\partial_zE_x-\partial_xE_z=i\omega\mu_0H\) becomes

\[
\left(\frac{H'}{\varepsilon}\right)'=-k^2\left(1-\frac{s^2}{\varepsilon}\right)H .
\]

Tangential fields are continuous, so \(E_y\), \(E_y'\), \(H\) and \(H'/\varepsilon\) are continuous at every interface. So are the ratios

\[
Y=\frac{i}{k}\frac{E_y'}{E_y},\qquad Z=\frac{i}{k\varepsilon}\frac{H'}{H}.
\]

In the ambient, with \(z\) counted from the surface, the field is proportional to \(e^{-ikcz}+r\,e^{ikcz}\). Hence \(Y=c(1-r_s)/(1+r_s)\), and \(Z\) has the same form with \(r_p\), defined here by the magnetic field:

\[
r_s=\frac{c-Y}{c+Y},\qquad r_p=\frac{c-Z}{c+Z}.
\]

The values of \(Y\) and \(Z\) at the surface therefore fix the reflection. To find how they change, differentiate the definitions and use the wave equations:

\[
\frac{dY}{dz}=\frac ik\left[\frac{E_y''}{E_y}-\left(\frac{E_y'}{E_y}\right)^2\right]
=\frac ik\left[-k^2q^2+k^2Y^2\right]=ik(Y^2-q^2),
\]

\[
\frac{dZ}{dz}=\frac ik\left[-k^2\left(1-\frac{s^2}{\varepsilon}\right)+\varepsilon k^2Z^2\right]
=ik\left(\varepsilon Z^2-\frac{q^2}{\varepsilon}\right).
\]

These are first-order equations, started in the substrate by the outgoing wave. The value at height \(z\) is determined by what lies below \(z\). Adding material on top does not alter it, so the surface values obey the same equations with \(d/dz\) replaced by \(d/dd\), and with \(\varepsilon\) the permittivity being added. The buried stack enters through two complex numbers, \(Y\) and \(Z\).

### (b) What does the ellipsometer know?

*Find the function of \(\rho\) that equals \(q\) for a bare homogeneous solid. Express it through \(Y\) and \(Z\) for any stack, and find its rate of change with thickness. Does the measurement determine its own evolution?*

**Solution.** Insert the reflection coefficients:

\[
\frac{1-\rho}{1+\rho}=\frac{r_s-r_p}{r_s+r_p}
=\frac{(c-Y)(c+Z)-(c-Z)(c+Y)}{(c-Y)(c+Z)+(c-Z)(c+Y)}
=\frac{c(Z-Y)}{c^2-YZ}.
\]

A bare solid has \(Y=q\) and \(Z=q/\varepsilon\). The numerator is then \(cq(1-\varepsilon)/\varepsilon\). The denominator is \((c^2\varepsilon-\varepsilon+s^2)/\varepsilon=s^2(1-\varepsilon)/\varepsilon\). The ratio is \(cq/s^2\), so the required function is

\[
Q=\frac{s^2}{c}\,\frac{1-\rho}{1+\rho}=\frac{s^2(Y-Z)}{YZ-c^2}.
\]

The associated pseudo-permittivity is \(E=s^2+Q^2\). When \(\operatorname{Re}Q>0\), it is the permittivity of the homogeneous solid that would give the measured \(\rho\). For a layered sample it is a repackaging of \(\rho\), and need not equal the permittivity of any material present.

With \(D=YZ-c^2\), the partial derivatives are

\[
\frac{\partial Q}{\partial Y}=s^2\frac{D-(Y-Z)Z}{D^2}=\frac{s^2(Z^2-c^2)}{D^2},
\]

\[
\frac{\partial Q}{\partial Z}=s^2\frac{-D-(Y-Z)Y}{D^2}=-\frac{s^2(Y^2-c^2)}{D^2}.
\]

The growth laws of part (a) then give

\[
\frac{dQ}{dd}=\frac{iks^2}{D^2}\left[(Z^2-c^2)(Y^2-q^2)-(Y^2-c^2)\left(\varepsilon Z^2-\frac{q^2}{\varepsilon}\right)\right].
\]

No approximation has been made within the stated assumptions. The right side needs both \(Y\) and \(Z\), whereas the instrument supplies the single combination \(Q\). The measurement does not determine its own evolution; a closure is needed.

### (c) The virtual interface

*Replace everything below the newest material by one homogeneous virtual substrate, the same for both polarizations, chosen to give the present reading. Find the resulting growth law for \(E\). When is the replacement free of error?*

**Solution.** The virtual substrate must have permittivity \(E\), since this reproduces \(\rho\). Its admittances are

\[
Y=Q,\qquad Z=\frac QE,\qquad Q^2=E-s^2 .
\]

The fictitious boundary between it and the newest material is the virtual interface. It moves up with the surface, because the substrate is chosen afresh at each reading. If \(\operatorname{Re}Q<0\), which strong interference can cause, no homogeneous solid with \(\operatorname{Re}q>0\) gives the reading. The pair \(Y=Q\), \(Z=Q/E\) still reproduces it, and the algebra below still holds, provided \(Q\) keeps the sign given by \(\rho\).

The factors in the exact slope become

\[
Y^2-q^2=E-\varepsilon,\qquad Y^2-c^2=E-1,
\]

\[
D=\frac{E-s^2-c^2E}{E}=\frac{s^2(E-1)}{E},
\]

\[
Z^2-c^2=\frac{E-s^2-c^2E^2}{E^2}=-\frac{(E-1)(c^2E-s^2)}{E^2},
\]

\[
\varepsilon Z^2-\frac{q^2}{\varepsilon}
=\frac{\varepsilon^2(E-s^2)-E^2(\varepsilon-s^2)}{\varepsilon E^2}
=\frac{(E-\varepsilon)\left[s^2(E+\varepsilon)-\varepsilon E\right]}{\varepsilon E^2}.
\]

The third line can be confirmed by multiplying out and using \(c^2+s^2=1\). The square bracket in \(dQ/dd\) is then

\[
-\frac{(E-1)(E-\varepsilon)}{E^2}\left[c^2E-s^2+\frac{s^2E}{\varepsilon}+s^2-E\right].
\]

Since \(c^2E-E=-s^2E\), the inner bracket equals \(-s^2E(\varepsilon-1)/\varepsilon\), and the whole expression is

\[
\frac{s^2(E-1)(E-\varepsilon)(\varepsilon-1)}{\varepsilon E}.
\]

Multiply by \(iks^2/D^2=ikE^2/[s^2(E-1)^2]\), and use \(dE/dd=2Q\,dQ/dd\):

\[
\boxed{\frac{dE}{dd}=2ikQ\,\frac{E(E-\varepsilon)(\varepsilon-1)}{\varepsilon(E-1)}}
\]

The slope vanishes for \(\varepsilon=E\), when the virtual substrate continues unchanged, and for \(\varepsilon=1\), when nothing is added optically.

A bare homogeneous substrate has \(Y=Q\) and \(Z=Q/E\), so the law is free of error at the first instant of growth on it. Later the real pair \((Y,Z)\) in general differs from that of any single substrate, and the law is an approximation.

### (d) From a reading and its slope to the permittivity

*Solve the growth law for \(\varepsilon\), decide between the roots, and find a simple explicit form. Apply the result to a uniform film 40 nm thick.*

**Solution.** Let \(E_d=dE/dd\) and \(K=2ikQE/(E-1)\). The law reads \(\varepsilon E_d/K=(E-\varepsilon)(\varepsilon-1)\). Expanding the right side gives

\[
\varepsilon^2-\left(E+1-\frac{E_d}{K}\right)\varepsilon+E=0 .
\]

The product of the roots is \(E\). If one root is \(\varepsilon\), the other is \(E/\varepsilon\), so the wanted root has the larger modulus when \(|\varepsilon|^2>|E|\). That condition holds comfortably in the semiconductor example below, but must be examined for films of low permittivity.

For the explicit form, use \(E(\varepsilon-1)=\varepsilon(E-1)-(E-\varepsilon)\). The law becomes

\[
\frac{E_d}{2ikQ}=(E-\varepsilon)\left[1-\frac{E-\varepsilon}{\varepsilon(E-1)}\right],
\]

and therefore

\[
E-\frac{E_d}{2ikQ}=\varepsilon+\frac{(E-\varepsilon)^2}{\varepsilon(E-1)} .
\]

The left side is a good estimate of \(\varepsilon\) when the last term is small. It shows how the method works: the slope supplies the correction from the pseudo-permittivity to the permittivity of the newest material.

The example imitates AlGaAs growing on GaAs and AlAs at growth temperature, observed at 2.60 eV (\(\lambda=476.86\) nm, \(k=0.013176\ \mathrm{nm^{-1}}\)) and \(\phi=70^\circ\). The permittivities are rough round values. The film has \(19+5i\). Beneath it lie 15 nm of \(21+10i\), 25 nm of \(14+1i\), and a substrate of \(21+10i\). Readings were simulated by combining the Fresnel coefficients of all interfaces from the substrate upwards. The slope came from a fourth-order central difference with steps of 0.1 nm. At \(d=40\) nm this gives

\[
E=14.873+0.310i,\qquad E_d=(0.4805-0.4040i)\ \mathrm{nm^{-1}} .
\]

The inversion receives these two numbers, \(k\) and \(\phi\), and nothing about the stack. With \(Q=3.7405+0.0414i\),

\[
K=(-0.0010+0.1057i)\ \mathrm{nm^{-1}},\qquad \frac{E_d}{K}=-3.866-4.510i,
\]

\[
E+1-\frac{E_d}{K}=19.739+4.820i .
\]

The roots are \(19.003+4.997i\) and \(0.736-0.177i\). The first is the recovered permittivity. Its distance from the input is 0.004, whereas the pseudo-permittivity itself is 6.25 away. The explicit form gives \(19.02+5.14i\).

## Second half: accuracy, memory and measurement

The symbols are those of the first half: \(k=2\pi/\lambda\), \(s=\sin\phi\), \(c=\cos\phi\), \(q^2=\varepsilon-s^2\), and film thickness \(d\). The surface admittances obey

\[
\frac{dY}{dd}=ik(Y^2-q^2),\qquad \frac{dZ}{dd}=ik\left(\varepsilon Z^2-\frac{q^2}{\varepsilon}\right).
\]

The reading is \(Q=s^2(Y-Z)/(YZ-c^2)\), with pseudo-permittivity \(E=s^2+Q^2\). The virtual-interface approximation sets \(Y=Q\) and \(Z=Q/E\), which gives

\[
\frac{dQ}{dd}=F(Q,\varepsilon)=ik\,\frac{E(E-\varepsilon)(\varepsilon-1)}{\varepsilon(E-1)} .
\]

The permittivity is found by solving this for \(\varepsilon\); approximately, \(\varepsilon\approx E-(dE/dd)/(2ikQ)\). The example is a film of \(19+5i\) on a GaAs/AlAs-like stack, at 2.60 eV and \(70^\circ\).

### (e) The error of the common virtual substrate

*Let \(a\) and \(b\) be the s and p amplitudes returned from below, as seen inside the film at its surface. Find the leading error \(\Delta\) of the recovered permittivity when both are small.*

**Solution.** By the same argument as for the ambient,

\[
Y=q\,\frac{1-a}{1+a},\qquad Z=\frac q\varepsilon\,\frac{1-b}{1+b}.
\]

Substitution in the law for \(Y\) gives \(-2q\,a'/(1+a)^2=ik(-4q^2a)/(1+a)^2\), where the prime now means \(d/dd\). Hence \(a'=2ikqa\), and likewise \(b'=2ikqb\). Both polarizations share one phase and decay factor.

Put \(Y\) and \(Z\) into \(Q\) and multiply numerator and denominator by \(\varepsilon(1+a)(1+b)\). With \(q^2-c^2\varepsilon=s^2(\varepsilon-1)\),

\[
\frac Qq=\frac{1-ab-\mu(a-b)}{1+ab-\nu(a+b)},
\]

\[
\mu=\frac{\varepsilon+1}{\varepsilon-1},\qquad \nu=\frac{\varepsilon(2-s^2)-s^2}{s^2(\varepsilon-1)} .
\]

Write \(Q=q(1+v_1+v_2+\dots)\), ordered by powers of the amplitudes. Expansion gives

\[
v_1=\nu(a+b)-\mu(a-b),\qquad v_2=-2ab+\nu(a+b)v_1 .
\]

A term of order \(n\) grows as \(\exp(2inkqd)\), so the true slope is \(Q'=2ikq^2(v_1+2v_2)\) to second order.

Compare this with \(F\) at the true \(\varepsilon\). Let \(v=v_1+v_2\), so that \(E-\varepsilon=2q^2v+q^2v^2\). Part (d) showed that \(F=ik(E-\varepsilon)\{1-(E-\varepsilon)/[\varepsilon(E-1)]\}\). To second order,

\[
F=2ikq^2(v+\gamma v^2),\qquad \gamma=\frac12-\frac{2q^2}{\varepsilon(\varepsilon-1)} .
\]

The first-order terms of \(Q'\) and \(F\) agree for any small \(a\) and \(b\), because both amplitudes evolve with the same factor. At \(E=\varepsilon\), \(\partial F/\partial\varepsilon=-ik\). Setting \(F(Q,\varepsilon+\Delta)=Q'\) therefore gives

\[
\Delta=-2q^2(v_2-\gamma v_1^2).
\]

This must vanish when \(a\) and \(b\) come from one common substrate. Let \(b=B(a)\) describe that case. A substrate with \(Y=q+w\) has \(a\approx-w/2q\). Its \(Z=Y/(s^2+Y^2)\) changes by the fraction \(w/q-2qw/\varepsilon\), and \(b\) is minus half of that. Thus

\[
B(a)=\kappa a+O(a^2),\qquad \kappa=1-\frac{2q^2}{\varepsilon}=\frac{2s^2}{\varepsilon}-1 .
\]

Now set \(b=\kappa a+t\). From \(\nu-\mu=2(c^2\varepsilon-s^2)/[s^2(\varepsilon-1)]\) and \(\sigma=\nu+\mu=2\varepsilon/[s^2(\varepsilon-1)]\) one finds \(v_1=-2a+\sigma t\), so

\[
v_2-\gamma v_1^2=-2a(\kappa a+t)+\nu\left[(1+\kappa)a+t\right](-2a+\sigma t)-\gamma(-2a+\sigma t)^2 .
\]

Collect powers. With \(1+\kappa=2s^2/\varepsilon\), the coefficient of \(a^2\) is

\[
-2\kappa-2\nu(1+\kappa)-4\gamma
=-\frac{4s^2}{\varepsilon}+\frac{4s^2\varepsilon-4s^2}{\varepsilon(\varepsilon-1)}=0,
\]

as required. For the coefficient of \(at\), use \(\sigma(1+\kappa)=4/(\varepsilon-1)\), \(\sigma-\nu=\mu\) and \(1+\nu=2q^2/[s^2(\varepsilon-1)]\):

\[
-2+\nu\sigma(1+\kappa)-2\nu+4\gamma\sigma
=\frac{4(1+\nu)}{\varepsilon-1}-\frac{16q^2}{s^2(\varepsilon-1)^2}
=-\frac{8q^2}{s^2(\varepsilon-1)^2}.
\]

The coefficient of \(t^2\) is

\[
\sigma(\nu-\gamma\sigma)=\frac{2\varepsilon M}{s^4(\varepsilon-1)^3},\qquad
M=\varepsilon^2+3\varepsilon-s^2(\varepsilon^2+3).
\]

One refinement is useful. The full error, not just its second-order part, vanishes on the curve \(b=B(a)\). It therefore contains the factor \(T=b-B(a)\), which agrees with \(t\) at first order. Using \(T\) in place of \(t\),

\[
\boxed{\Delta\approx\frac{4q^2T}{s^2(\varepsilon-1)^2}\left[4q^2a-\frac{\varepsilon M\,T}{s^2(\varepsilon-1)}\right]}
\]

What matters is the product of a returned amplitude with the mismatch \(T\) between the substrates that the two polarizations would choose.

In the example at 40 nm, the Fresnel calculation gives \(a=0.074+0.059i\) and \(b=-0.065-0.056i\). These are not negligible, but \(T\) is about \(-0.0018i\). The formula predicts \(\Delta=0.0021-0.0025i\); the actual error is \(0.0027-0.0026i\).

### (f) Memory, contrast and graded films

*How does the error change with thickness and with the contrast of the buried stack? What is recovered if the film is not uniform?*

**Solution.** For a fixed stack, \(a\) and \(b\) vary as \(\exp(2ikqd)\). When the linear part of \(T\) is nonzero, it dominates under a thick absorbing film, and

\[
|\Delta|\propto\exp(-4k\operatorname{Im}q\,d).
\]

Here \(q=4.296+0.582i\), so amplitudes decay over \(1/(2k\operatorname{Im}q)=65\) nm. The law predicts a factor 0.216 between 250 and 300 nm; the simulated factor is 0.226. The quadratic part of \(B(a)\) explains a difference of this size. From the amplitudes at 40 nm it is 2.2 times the linear part \(b-\kappa a\), and this ratio shrinks by \(\exp(-210/65)=0.04\) on the way to 250 nm, leaving about a tenth.

Next let every buried permittivity be \(\varepsilon+\eta u(z)\), with small \(\eta\). Define \(a\) and \(b\) with respect to the fixed \(\varepsilon\), and linearize the growth laws about \(Y=q\), \(Z=q/\varepsilon\):

\[
a'=2ikqa+\frac{ik\eta u}{2q},\qquad
b'=2ikqb-\frac{ik\eta u}{2q}\,\frac{q^2-s^2}{\varepsilon}.
\]

The source terms have the ratio \(-(q^2-s^2)/\varepsilon=\kappa\), as does the starting value at the substrate. Hence \(b=\kappa a+O(\eta^2)\) for any such stack. It follows that \(T=O(\eta^2)\), \(a=O(\eta)\) and \(\Delta=O(\eta^3)\). When the example's buried contrasts are reduced to 4% and then 2% of their values, at fixed thicknesses, the error falls with the power 3.00 of the contrast.

The method can also work beyond weak contrast when the buried materials, like the film, have high permittivity and absorption keeps the returned amplitudes moderate. The 40 nm film was placed on 200 random stacks, each with three buried layers of 5 to 40 nm and a substrate. Real parts were drawn from 12 to 24 and imaginary parts from 0.5 to 12. The largest distance between \(E\) and the film permittivity was 14.5; the largest recovery error was 0.024. A thinner film damps the return less: on stacks drawn from the same ranges the largest error is about 0.04 at 10 nm and about 0.2 at 3 nm. High permittivity does not protect against a mirror. On ten transparent quarter-wave pairs of permittivity 14 and 12, the same film is recovered with a median error near 0.26 over its first 60 nm, and with errors above 1 at some thicknesses.

The growth law is local: it contains the permittivity being added at that moment. A graded film is therefore read at its present surface, and the earlier part of the film belongs to the virtual substrate. To see this, let

\[
\varepsilon(z)=19+5i+(0.5+1.5i)\sin\frac{2\pi z}{40\ \mathrm{nm}} .
\]

The simulation used slices of 0.1 nm on the same buried stack. The slope came from readings 0.5 nm before and after the central one.

| \(d\) (nm) | true surface \(\varepsilon\) | \(E\) | recovered \(\varepsilon\) |
|---:|---:|---:|---:|
| 10 | 19.50+6.50i | 29.79+16.27i | 19.51+6.53i |
| 20 | 19.00+5.00i | 14.99+14.51i | 18.99+5.00i |
| 30 | 18.50+3.50i | 10.94+6.20i | 18.51+3.51i |
| 40 | 19.00+5.00i | 12.88−0.30i | 19.00+4.99i |
| 50 | 19.50+6.50i | 21.86−3.36i | 19.49+6.49i |

The negative imaginary parts of \(E\) do not mean gain. They are interference effects in a quantity that describes the whole stack as one solid.

### (g) What limits a measurement?

*Estimate the effects of a finite window, noise, a wrong growth rate and surface roughness. Compare them with the error of the approximation, and place the example beside real growth.*

**Solution.** Three readings at \(d-h\), \(d\) and \(d+h\) give the slope \([E(d+h)-E(d-h)]/2h\), whose truncation error grows as \(h^2\). For the uniform film and a 1 nm window (\(h=0.5\) nm), this shifts the result by 0.002.

Let the readings have independent complex errors of rms size \(\sigma_E\). In the explicit form, neglecting the effect of noise on \(Q\), the central reading contributes \(\sigma_E\), and the slope contributes \(\sqrt2\,\sigma_E/(2h\cdot2k|Q|)\). Independent errors add in squares:

\[
\sigma_\varepsilon=\sigma_E\sqrt{1+\frac{2}{(4hk|Q|)^2}} .
\]

Noise of 0.01 in each of the real and imaginary parts means \(\sigma_E=0.0141\). The 1 nm window then gives \(\sigma_\varepsilon=0.20\), and 5000 simulated triples also give 0.20. A 4 nm window reduces it to 0.05. The \(h^2\) law puts the truncation shift there near 0.03, so at this noise level a much wider window would increase the total error.

Thickness increments come from time and growth rate. If the assumed rate is too large by the fraction \(g\), the inferred slope is divided by \(1+g\), and the explicit form gives a shift of about \(g(E-\varepsilon)\). For \(g=0.02\) this is \(-0.08-0.09i\), in agreement with the full inversion.

Roughness that rides on the surface without growing acts as a thin overlayer of permittivity \(\varepsilon_r\) and thickness \(d_r\). For a thick film, the growth law with \(E\to\varepsilon\) and \(\varepsilon\to\varepsilon_r\) gives the first-order shift

\[
\delta\varepsilon\approx2ikq\,d_r\,\frac{\varepsilon(\varepsilon-\varepsilon_r)(\varepsilon_r-1)}{\varepsilon_r(\varepsilon-1)} .
\]

Take 0.5 nm of an equal mixture of film and void. The Bruggeman effective-medium equation gives \(\varepsilon_r=6.5+1.3i\), and the formula gives \(-0.29+0.60i\). The full simulation at 40 nm gives \(-0.20+0.54i\).

Two instrumental errors were sized in the same simulation. A constant error of \(0.05^\circ\) in the angle used for data reduction shifts the result by \(0.10+0.02i\). An angle that changes between readings, as on a wobbling wafer, enters the slope and can do far more harm: a change of \(0.05^\circ\) between the outer readings of a 1 nm window shifts the result by about 0.84. At a growth rate of 0.3 nm/s, a drift of 0.01 per minute in \(\operatorname{Re}E\) shifts it by about 0.005 through the slope. The offset accumulated in \(E\) itself comes on top of this: if the drift began with the film, the offset has reached 0.022 at 40 nm.

In real AlGaAs growth by molecular-beam epitaxy, a rate of 0.3 nm/s, or about 1.1 µm/h, is ordinary. The 4 nm window then lasts 13 s. The permittivities used here are only roughly those of hot material, so the recovered number illustrates the method and is not a material constant. Translating it into aluminium content requires reference permittivities at the growth temperature. Apart from an angle that changes between readings, surface roughness costs most among the effects sized here, at the magnitudes chosen: half a nanometre of roughness moves the result by about 0.6, over a hundred times the 0.004 error of the virtual interface for this stack at 40 nm. Interdiffusion or a temperature change in the buried layers would also break the derivation, because part of the slope would then come from below.

### (h) When does the virtual interface fail?

*Apply the method to a transparent film of permittivity 2.13 on silicon, taken roughly as \(17+0.2i\), at the same wavelength and angle.*

**Solution.** In the film \(q=\sqrt{2.13-0.883}=1.12\) is real, so the returned amplitudes do not decay. In silicon the corresponding value is about 4.01. The interface returns

\[
|a|\approx\frac{4.01-1.12}{4.01+1.12}=0.56 ,
\]

which is not small. The expansion of part (e) then offers no protection. Even if the root nearer to the truth is chosen, the simulated error is 1.06 at 60 nm, half of the film permittivity. Room-temperature silicon at this energy is nearer \(20+0.8i\); using \(19.7+0.8i\) changes the error by less than 0.01.

Transparency alone is not the cause: if the contrast is weak, \(\Delta\) remains third order in it without any absorption. Here strong contrast and undamped return act together with the low permittivity of the film. When the film and the buried materials all have high permittivity, light travels nearly along the normal in each of them. Then \(b\approx-a\) and the mismatch \(T\) is smaller, which lowers the typical error. It does not remove the failure: a transparent film of permittivity 19 with the same \(|a|=0.56\) is recovered to about 1% at a typical thickness, but with errors of tens of percent at some thicknesses. In the film of permittivity 2.13, by contrast, light travels at about \(40^\circ\) to the normal, and the mismatch \(T\) need not be small. Such a film needs a model of the layers beneath it, or further data that determine \(Y\) and \(Z\) separately.
